Intersubband Coulomb length and depolarisation shift in a doped GaAs well

**The system**

Electrons of effective mass m and charge −e occupy an infinite well, 0 < z < L, with n electrons per unit area. At first all of them are in the lowest subband. The subbands are parallel parabolas, and the background has uniform relative permittivity ε. Light has its electric field along z, and its in-plane wavevector is negligible. Treat the electrons in the time-dependent Hartree approximation: each moves in the well, in the external field and in the field of the average charge displacement. Until part (f), leave out the static Hartree potential, exchange and correlation. Damping is weak and the response is linear.

For the numbers take a GaAs well with L = 15 nm, n = 10¹² cm⁻², m = 0.067 m₀ and ε = 10.9 at high frequency (12.9 static), at 77 K. The material values are rough. The donors are spread evenly through the well.

**(a) Define G(z) = ∫₀ᶻ φ₁φ₂ dz' and the Coulomb length S = ∫₀ᴸ G² dz, where φ₁ and φ₂ are the two lowest states. Evaluate S.**

The states vanish at both walls:

φⱼ(z) = √(2/L) sin(jπz/L), Eⱼ = π²ħ²j²/(2mL²).

The bare gap is therefore

E₂₁ = E₂ − E₁ = 3π²ħ²/(2mL²).

With 2 sin A sin B = cos(A − B) − cos(A + B), the product of the states is

φ₁φ₂ = (1/L)[cos(πz/L) − cos(3πz/L)].

Integration from 0 to z gives a factor L/π for the first cosine and L/(3π) for the second:

G(z) = (1/π)[sin(πz/L) − (1/3) sin(3πz/L)].

G vanishes at z = 0 by definition and at z = L because the states are orthogonal. Its square is

G² = (1/π²)[sin²(πz/L) − (2/3) sin(πz/L) sin(3πz/L) + (1/9) sin²(3πz/L)].

Over the well each squared sine integrates to L/2, and the cross term integrates to zero. Hence

S = (1/π²)(L/2)(1 + 1/9) = 5L/(9π²).

The same G gives the dipole matrix element needed later. Integrating by parts,

z₁₂ = ∫₀ᴸ z φ₁φ₂ dz = [zG]₀ᴸ − ∫₀ᴸ G dz = −∫₀ᴸ G dz.

Since ∫₀ᴸ sin(πz/L) dz = 2L/π and ∫₀ᴸ sin(3πz/L) dz = 2L/(3π),

z₁₂ = −(1/π)[2L/π − 2L/(9π)] = −16L/(9π²).

The sign depends on the sign chosen for the states; z₁₂² does not.

**(b) The electrons acquire a small admixture of φ₂. Find the matrix element V₁₂ of the potential energy that their displaced charge creates, and give S an electrostatic meaning.**

The potentials depend on z alone and the subbands are parallel, so the z-motion separates from the in-plane motion. All electrons start in φ₁ and obey the same equation, so they share one z-orbital. Apart from a common phase it is φ₁ + aφ₂, with |a| small. With x = 2 Re a, the change of electron density to first order is

δn(z) = n x φ₁φ₂.

The charge density is −eδn, so the electrostatic potential Φ obeys Φ'' = eδn/(ε₀ε). An electron has potential energy V = −eΦ, hence

V'' = −(e²/ε₀ε) n x φ₁φ₂.

The displaced charge is a layer with no net charge, so it makes no field outside the well and V'(0) = 0. The applied field is counted separately. One integration gives

V' = −(e²n x/ε₀ε) G(z).

Now use φ₁φ₂ = G' and integrate by parts:

V₁₂ = ∫₀ᴸ G'V dz = [GV]₀ᴸ − ∫₀ᴸ GV' dz.

The boundary term vanishes because G does at both ends. The two minus signs combine to

V₁₂ = K x, K = e²nS/(ε₀ε).

The field inside the layer is proportional to G, so S measures the electrostatic field energy of the transition charge. It can also be written as a direct Coulomb integral. Because the second derivative of |z − z'| is 2δ(z − z'), the potential energy is

V(z) = −(e²/2ε₀ε) ∫₀ᴸ |z − z'| δn(z') dz'.

Taking the matrix element and comparing with Kx gives

S = −½ ∫₀ᴸ∫₀ᴸ φ₁φ₂(z) |z − z'| φ₁φ₂(z') dz dz'.

For L = 15 nm this double integral, summed on 600 points in each direction, gives 0.84435 nm. The formula of part (a) gives 0.84434 nm.

**(c) Let the external field add the potential energy F(t)z. Find the energy of the absorption line. Does the interaction change the integrated absorption at fixed external field amplitude?**

Write the orbital as c₁φ₁ + c₂φ₂. To first order in the field,

iħ ċ₂ = E₂c₂ + (V₁₂ + Fz₁₂)c₁,
iħ ċ₁ = (E₁ + V₁₁ + Fz₁₁)c₁.

For a = c₂/c₁ the diagonal terms V₁₁ and Fz₁₁ multiply a and are of second order. What remains is

iħ ȧ = E₂₁a + Kx + Fz₁₂.

Put a = (x + iy)/2 and separate the parts. The imaginary part gives

ħẋ = E₂₁y,

and the real part gives −ħẏ/2 = E₂₁x/2 + Kx + Fz₁₂, or

ħẏ = −(E₂₁ + 2K)x − 2Fz₁₂.

Differentiate the first equation and insert the second:

ħ²ẍ = −E₂₁(E₂₁ + 2K)x − 2E₂₁z₁₂F.

This is a driven oscillator with the resonance energy

Ẽ = √(E₂₁² + 2E₂₁K).

The displaced charge adds to the restoring force because K > 0. The line therefore lies above the bare gap, and Ẽ − E₂₁ is the depolarisation shift.

For the strength, let F = F₀ cos ωt. The mean displacement of an electron is δz = z₁₂x. In complex notation, with the time factor exp(−iωt), δz = −χF, where

χ = 2E₂₁z₁₂² / [Ẽ² − (ħω + iη)²],

where η is small and positive. The force on the electron is −F, so the mean absorbed power is P = ½ωF₀² Im χ. As η → 0, for ω > 0,

Im χ = 2πE₂₁z₁₂² δ(Ẽ² − ħ²ω²) = (πE₂₁z₁₂²/Ẽ) δ(ħω − Ẽ).

At the line ω = Ẽ/ħ, which cancels the Ẽ in the denominator:

P = (πE₂₁z₁₂²F₀²/2ħ) δ(ħω − Ẽ).

The integral over photon energy does not contain K. At fixed external amplitude, and within this two-subband model, the interaction moves the line and leaves its integrated strength unchanged.

A sudden kick, which multiplies the orbital by exp(ikz), tests both the position and the numerator. To first order it sets a = ikz₁₂, that is x = 0 and y = 2kz₁₂. The free motion is then

x(t) = 2kz₁₂(E₂₁/Ẽ) sin(Ẽt/ħ),

so the displacement has amplitude 2kz₁₂²E₂₁/Ẽ. The nonlinear two-subband Hartree equation was integrated for 2 ps with k = 0.002 nm⁻¹ and the data of the example. It oscillates at 87.736 meV with amplitude per kick 12.453 nm². The two formulas give the same values to these digits.

**(d) Discuss low and high density. When may the upper subband be taken as empty?**

For K ≪ E₂₁ the square root expands to

Ẽ − E₂₁ = K − K²/(2E₂₁) + …

The leading shift is K itself. It is proportional to nL and, at fixed n and L, does not depend on the mass.

For the opposite limit, combine the results for E₂₁ and S:

E₂₁S = [3π²ħ²/(2mL²)] [5L/(9π²)] = 5ħ²/(6mL).

The line can therefore be written as

Ẽ² = E₂₁² + ħ²ωₚ², ωₚ² = (5/3) (n/L) e²/(ε₀εm).

This ωₚ is a plasma frequency with the volume density 5n/(3L). Within the two-subband formula the line approaches ħωₚ for 2K ≫ E₂₁. That limit belongs to the truncation: coupling to higher subbands pulls the lowest line about 5% below ħωₚ at 2K/E₂₁ ≈ 37, and at still higher density spreads its strength over several modes. In any case the filling of the subbands limits how far one can go.

At zero temperature a single subband has m/(πħ²) states per unit area and energy, counting both spins. Its Fermi energy, measured from E₁, is πħ²n/m. Subband 2 stays empty if

πħ²n/m < E₂₁.

Inserting the largest allowed n into 2K/E₂₁ gives the bound

2K/E₂₁ < 2e²mS/(πħ²ε₀ε).

The right side grows in proportion to L. Part (e) shows that it is below 1 for the present well, so the plasma limit is out of reach there with one filled subband.

If subband 2 does hold n₂ electrons, start one of them from φ₂ + bφ₁. The sign of the energy difference is reversed:

iħ ḃ = −E₂₁b + V₁₂ + Fz₁₂.

The steps of part (c), with x₂ = 2 Re b, now give

ħ²ẍ₂ = −E₂₁²x₂ + 2E₂₁(V₁₂ + Fz₁₂).

The drive has the opposite sign to that of an electron from subband 1. For the sum n₁x₁ + n₂x₂, which creates V₁₂, the density n in K is thus replaced by n₁ − n₂. This treats the 1→2 line alone and leaves out the transition 2→3.

**(e) Compute the line and its shift for the GaAs well.**

The lowest level is E₁ = 24.94 meV and E₂ = 4E₁ = 99.78 meV, so E₂₁ = 74.83 meV after rounding. The Coulomb length is

S = 5 × 15 nm/(9π²) = 0.844 nm.

With e²/ε₀ = 18.095 eV nm and n = 0.01 nm⁻²,

K = 18.095 × 0.01 × 0.844/10.9 eV = 14.0 meV.

The high-frequency permittivity is used because the line will lie well above the optical phonon energy of roughly 36 meV. Then 2K/E₂₁ = 0.375, and

Ẽ = 74.83 meV × √1.375 = 87.7 meV.

The depolarisation shift is 12.9 meV, or 17% of the bare gap. The absorption moves from a wavelength of 16.6 µm to 14.1 µm. The shift is a little below K, as the expansion in part (d) requires.

The Fermi energy is 35.7 meV above E₁, less than E₂₁. Subband 2 would begin to fill at 2.09 × 10¹² cm⁻². At that density 2K/E₂₁ = 0.375 × 2.09 = 0.78, which is the bound of part (d) for this well. At 77 K the computed share of electrons in subband 2 is 0.05%, so taking it as empty is justified for the infinite well.

**(f) Estimate the main effects that the model leaves out. Which results survive in a real well?**

Unless stated otherwise, each estimate below changes one ingredient and holds the other data fixed. The reference is the line at 87.7 meV with its shift of 12.9 meV. The corrections are not additive.

*Finite barriers.* Take a rough barrier of 250 meV and a barrier mass of 0.092 m₀. The states spread into the barriers, the gap falls to 48.6 meV and S rises to 1.044 nm. The line is then at 63.7 meV, with a shift of 15.0 meV. Relative to the infinite well, the gap falls by 35% while the shift rises by 16%. These values still take subband 2 as empty. With the smaller gap it holds about 2% of the electrons at 77 K, and using n₁ − n₂ in K lowers the shift from 15.0 to 14.4 meV.

*Static Hartree potential.* Electrons gather at the centre while the donors are uniform. With static permittivity εₛ,

V'' = −(e²n/ε₀εₛ)(φ₁² − 1/L) = (e²n/ε₀εₛL) cos(2πz/L),

V = −(e²nL/4π²ε₀εₛ) cos(2πz/L).

The mean of cos(2πz/L) is −1/2 in φ₁ and 0 in φ₂. To first order E₁ therefore rises by e²nL/(8π²ε₀εₛ) = 2.7 meV and E₂ does not move. The self-consistent solution lowers the gap by 2.6 meV, to 72.3 meV, and puts the line at 85.4 meV. If the donors sit instead in symmetric remote layers, the gap is 68.4 meV and the line 81.9 meV.

*Exchange.* In the local-density approximation an electron at volume density N has the exchange potential

vₓ = −(e²/4πε₀ε)(3N/π)^(1/3), dvₓ/dN = vₓ/(3N).

Static exchange is deeper where the density is higher and partly cancels the Hartree bending. With donors in the well, and with εₛ in place of ε in vₓ for this static estimate, both together give a gap of 73.7 meV and a line at 86.7 meV.

Exchange also responds to the oscillating density. With N = nφ₁² and δN = n x φ₁φ₂, its matrix element is

∫₀ᴸ φ₁φ₂ (vₓ/3N) δN dz = Kₓx, Kₓ = (1/3) ∫₀ᴸ vₓφ₂² dz.

Here Kₓ = −3.65 meV. Replacing K by K + Kₓ reduces the shift from 12.9 to 9.7 meV. Among the estimates in this part at the given density, this is the largest change of the shift. It is a local-density estimate of the dynamic part alone. Static exchange widens the gap and offsets part of the effect on the line: with both parts, at permittivity ε and without the static Hartree potential, the line lies about 11.5 meV above the bare gap of 74.8 meV. Correlation is not included.

*Nonparabolic bands.* Suppose E(1 + E/E_g) equals the parabolic energy, with a rough band gap E_g = 1.5 eV. The intersubband gap becomes 69.4 meV at zero in-plane wavevector and 66.7 meV at the Fermi wavevector. The subbands are then no longer parallel, and the assumption of one shared z-orbital holds only approximately.

*Temperature.* At 300 K subband 2 of the infinite well holds 9.4% of the electrons; with the finite barrier above it would hold about 19%. Using n₁ − n₂ in K lowers the shift to 10.6 meV. Coupling to the 2→3 transition, which this value leaves out, lowers it by a further 0.3 meV.

*Lattice response.* Near the line the phonons change the permittivity from 10.9 to 10.57. The shift becomes 13.3 meV.

*Higher subbands.* Coupling all transitions from subband 1 within a set of 12 subbands moves the line from 87.736 to 87.727 meV. The coupling grows with density. At 10n the two-subband formula gives 163.0 meV, and a Hartree propagation with six subbands gives 162.5 meV. That density exceeds the filling limit of part (d), so this comparison concerns the equations and does not describe a real ground state.

*The real case.* The material parameters resemble those of a GaAs well between AlGaAs barriers with an aluminium fraction of roughly 0.3, a combination used in cooled infrared detectors. The width and density here are chosen for the example and not taken from a device. The assumption that fails most seriously for the line position is the infinite barrier: the finite-barrier estimate moves the absorption from 14.1 µm to about 19.5 µm. The infinite well should therefore not be used to set the wavelength of a device.

For the finite barrier, with subband 2 taken as empty, the depolarisation shift changes less than the gap, by 16% against 35%. It is not robust against every correction: in the local-density estimate, dynamic exchange taken alone lowers it by about a quarter, although static exchange offsets part of this in the line position. The separate estimates of the shift above, at the given density, range from 9.7 to 15.0 meV, against 12.9 meV in the basic model. That range is not an error bound, since the effects act together, and interface roughness, donor disorder and correlation remain outside it. Most of these values are in the numerical output.

Table of computed values

```
well width L: 15.0 nm
sheet density n: 1.00 x 1e12 cm^-2
effective mass: 0.067 m0
permittivity, high-frequency: 10.9
permittivity, static: 12.9
e^2/eps0: 18.095 eV nm
E1: 24.94 meV
E2: 99.78 meV
bare gap E21: 74.83 meV
Coulomb length S, formula: 0.84434 nm
Coulomb length S, double integral: 0.84435 nm
dipole length z12: 2.702 nm
Coulomb energy K: 14.02 meV
ratio 2K/E21: 0.3746
line energy, formula: 87.736 meV
line energy, time evolution: 87.736 meV
depolarisation shift: 12.90 meV
wavelength of bare gap: 16.57 um
wavelength of line: 14.13 um
dipole amplitude per kick, formula: 12.453 nm^2
dipole amplitude per kick, time evolution: 12.453 nm^2
Fermi energy above E1: 35.73 meV
density where subband 2 fills: 2.09 x 1e12 cm^-2
line with 12 subbands coupled: 87.727 meV
10n: two-subband line: 163.03 meV
10n: six-subband line, time evolution: 162.50 meV
temperature of use: 77 K
share in subband 2 at 77 K: 0.05 %
share in subband 2 at 300 K: 9.36 %
shift at 300 K: 10.63 meV
finite barrier height: 250 meV
barrier mass: 0.092 m0
finite barrier: E21: 48.63 meV
finite barrier: S: 1.044 nm
finite barrier: line: 63.65 meV
finite barrier: shift: 15.02 meV
static Hartree, donors in well: E21: 72.27 meV
static Hartree, donors in well: line: 85.40 meV
static Hartree, remote donors: E21: 68.43 meV
static Hartree, remote donors: line: 81.91 meV
Hartree + static exchange, donors in well: E21: 73.72 meV
Hartree + static exchange, donors in well: line: 86.72 meV
dynamic exchange energy: -3.65 meV
shift with dynamic exchange: 9.74 meV
band gap for nonparabolicity: 1.5 eV
nonparabolic E21 at k = 0: 69.36 meV
nonparabolic E21 at Fermi wavevector: 66.68 meV
LO phonon energy: 36 meV
permittivity at the line: 10.57
shift with that permittivity: 13.28 meV
```
